# Kelvin radius and pore radius with a wetting adsorbed layer: a program that tests the result

```python
"""Pore radius from the Kelvin equation when a wetting layer lines the pore.

Result under test: a cylindrical pore of radius R that empties at relative
pressure x = p/p0 obeys R = r_K + t, where
  r_K = 2 gamma V / (R_gas T ln(1/x))   Kelvin (meniscus) radius,
  t   = thickness of the adsorbed layer in the pore at that pressure,
provided the wall's extra attraction ends at the surface of the layer.
An attraction reaching into the core makes R larger still.
Internal units: nm, MPa and mN/m (1 mN/m = 1 MPa nm).
"""
import numpy as np
from scipy.constants import R as R_gas, N_A, k as k_B
from scipy.integrate import cumulative_trapezoid, dblquad, quad, solve_ivp
from scipy.optimize import brentq, fsolve

# Rough typical values for toluene in a porous organosilicate film
temperature = 298.0          # K
gamma = 28.0                 # mN/m
molar_volume = 107e-6        # m^3/mol
vapour_pressure = 3.8e-3     # MPa, saturated vapour
heat_vaporization = 38e3     # J/mol
film_modulus = 5e3           # MPa
x_empty = 0.20               # relative pressure at which the pore empties
layer = 0.40                 # nm
layer_binding = 5e3          # J/mol, extra binding inside the layer

pressure_scale = R_gas * temperature / molar_volume * 1e-6   # MPa
binding_pressure = layer_binding / molar_volume * 1e-6       # MPa


def deficit(x):
    """Pressure deficit of liquid in equilibrium with vapour at p/p0 = x."""
    return pressure_scale * np.log(1 / x)


def energy_curve(R, delta, wall, gap=0.0, n=20001):
    """(Lined pore minus full pore) energy per length / 2 pi, by core radius."""
    r = np.linspace(0, R - gap, n)
    volume_part = cumulative_trapezoid((delta - wall(r, R)) * r, r, initial=0)
    return r, gamma * r - volume_part


def lined_minimum(R, delta, wall, gap=0.0, n=20001):
    r, energy = energy_curve(R, delta, wall, gap, n)
    i = np.argmin(np.where(r > 0.4 * R, energy, np.inf))
    return energy[i], r[i]


def emptying_radius(delta, wall, gap=0.0, n=20001):
    """Pore radius at which lined and full states have equal energy."""
    scale = 2 * gamma / delta
    R = brentq(lambda q: lined_minimum(q, delta, wall, gap, n)[0],
               0.8 * scale, 4 * scale, xtol=1e-8)
    return R, lined_minimum(R, delta, wall, gap, n)[1]


def contact_wall(t):
    return lambda r, R: np.where(R - r < t, binding_pressure, 0.0)


def bare_wall(r, R):
    return np.zeros_like(r)


def meniscus(delta, attraction):
    """Integrate the meniscus from its apex; report how and where it ends."""
    def slope(s, y):
        r, psi = y
        bend = (delta - attraction(r)) / gamma - np.sin(psi) / r
        return [np.cos(psi), bend]

    def vertical(s, y):
        return y[1] - np.pi / 2

    def turns_back(s, y):
        return slope(s, y)[1]
    vertical.terminal = turns_back.terminal = True
    turns_back.direction = -1
    s0 = 1e-4
    start = [s0, s0 * (delta - attraction(0.0)) / (2 * gamma)]
    # The bare sphere never turns back, so that event is used only with a wall
    events = [vertical, turns_back] if attraction(0.0) > 0 else [vertical]
    out = solve_ivp(slope, (s0, 60), start, events=events,
                    rtol=1e-9, atol=1e-11, max_step=0.05)
    return len(out.t_events[0]) > 0, out.y[0, -1]


# Pressure deficit from the Gibbs-Duhem relation, by quadrature
delta = deficit(x_empty)
gibbs_duhem = quad(lambda x: pressure_scale / x, x_empty, 1)[0]
assert abs(gibbs_duhem / delta - 1) < 1e-8
vapour_term = vapour_pressure * (1 - x_empty)
assert vapour_term / delta < 1e-3

# Sum rule against energy minimisation, several pressures and layers
worst = 0.0
for x in (0.10, 0.20, 0.40):
    for t in (0.30, 0.40, 0.60):
        R_num, core_num = emptying_radius(deficit(x), contact_wall(t))
        rule = 2 * gamma / deficit(x) + t
        worst = max(worst, abs(R_num - rule))
        assert abs(R_num - core_num - t) < 1e-3   # grid spacing limits this
assert worst < 2e-3
r_K = 2 * gamma / delta
R_pore = r_K + layer
R_bare, _ = emptying_radius(delta, bare_wall)
assert abs(R_bare - r_K) < 1e-3

# Meniscus shape: the rim rests on the layer, not on the solid wall
R_num, core_num = emptying_radius(delta, contact_wall(layer))
is_vertical, rim = meniscus(delta, lambda r: 0.0)
assert is_vertical and abs(rim - core_num) < 2e-3

# Pressure at which the lined state loses its stability, for a layer of fixed
# thickness; a liquid bridge can fill the pore at a lower pressure


def inward_cost(d):
    r, energy = energy_curve(R_pore, d, contact_wall(layer))
    core = R_pore - layer - 1e-3
    inner, outer = np.interp([core - 0.005, core], r, energy)
    return inner - outer


delta_fill = brentq(inward_cost, 0.2 * delta, 0.9 * delta)
x_fill = np.exp(-delta_fill / pressure_scale)
assert abs(x_fill - np.sqrt(x_empty)) < 5e-3

# Long-range attraction, strength set by a flat film of the same thickness
C = delta * layer**3                       # MPa nm^3


def flat_tail(r, R):
    return C / (R - r)**3


R_tail, core_tail = emptying_radius(delta, flat_tail, gap=0.15)
a_eq, t_eq = fsolve(lambda v: [delta - C / v[1]**3 - gamma / v[0],
                               delta - 2 * gamma / v[0]
                               - C / ((v[0] + v[1]) * v[1]**2)],
                    [1.1 * r_K, 1.2 * layer])
assert abs(a_eq + t_eq - R_tail) < 1e-3 and abs(a_eq - core_tail) < 1e-3
tail_integral = quad(lambda r: r * flat_tail(r, R_tail), 0, core_tail)[0]
extra = r_K / (gamma * core_tail) * tail_integral
assert extra > 0 and abs(core_tail - r_K - extra) < 1e-3
# The meniscus just fails or just manages to become vertical at this deficit
assert meniscus(1.005 * delta, lambda r: flat_tail(r, R_tail))[0]
assert not meniscus(0.995 * delta, lambda r: flat_tail(r, R_tail))[0]

# The same attraction summed over the solid surrounding a cylinder
angles = (np.arange(400) + 0.5) * 2 * np.pi / 400


def round_tail(r, R):
    r = np.atleast_1d(r)[:, None]
    reach = -r * np.cos(angles) + np.sqrt(R**2 - (r * np.sin(angles))**2)
    return 1.5 * np.pi * C * np.mean(reach**-3, axis=1)


axis_sum = dblquad(lambda z, q: 2 * np.pi * q / (q * q + z * z)**3,
                   2.0, np.inf, -np.inf, np.inf)[0] * 6 / np.pi * C
assert abs(round_tail(0.0, 2.0)[0] / axis_sum - 1) < 1e-4
assert abs(round_tail(399.6, 400.0)[0] / (C / 0.4**3) - 1) < 1e-2
R_round, core_round = emptying_radius(delta, round_tail, gap=0.15, n=2001)
assert R_round > R_tail > R_pore > r_K

# Other neglected effects
molecule = (molar_volume / N_A)**(1 / 3) * 1e9            # nm
tolman = 0.1 * molecule                                   # nm, rough size
curved = [brentq(lambda r: r - r_K * (1 - 2 * sign * tolman / r),
                 0.6 * r_K, 2 * r_K) for sign in (1, -1)]
warm_log = np.log(1 / x_empty) + heat_vaporization / R_gas * (
    1 / temperature - 1 / (temperature + 1))
r_K_warm = (2 * gamma * molar_volume * 1e6
            / (R_gas * (temperature + 1) * warm_log))
barrier = (16 * np.pi / 3 * gamma**3 / delta**2 * 1e-21
           / (k_B * temperature))

print(f"Temperature: {temperature:.0f} K")
print(f"Surface tension: {gamma:.1f} mN/m")
print(f"Liquid molar volume: {molar_volume * 1e6:.0f} cm3/mol")
print(f"Relative pressure at emptying: {x_empty:.2f}")
print(f"Adsorbed layer thickness: {layer:.2f} nm")
print(f"Extra binding in layer: {layer_binding / 1e3:.1f} kJ/mol")
print(f"Extra binding per volume: {binding_pressure:.1f} MPa")
print(f"R_gas T / V: {pressure_scale:.2f} MPa")
print(f"ln(p0/p): {np.log(1 / x_empty):.4f}")
print(f"Pressure deficit of liquid: {delta:.2f} MPa")
print(f"Kelvin radius: {r_K:.3f} nm")
print(f"Pore radius, Kelvin + layer: {R_pore:.3f} nm")
print(f"Pore diameter: {2 * R_pore:.2f} nm")
print(f"Diameter if layer is forgotten: {2 * r_K:.2f} nm")
print(f"Radius error if forgotten: {100 * (r_K / R_pore - 1):.1f} %")
print(f"Core share of pore volume: {100 * (r_K / R_pore)**2:.1f} %")
print(f"Surface/volume, true: {2 / R_pore:.3f} 1/nm")
print(f"Surface/volume, layer forgotten: {2 / r_K:.3f} 1/nm")
print(f"Pore radius by energy minimisation: {R_num:.3f} nm")
print(f"Same, bare wall: {R_bare:.3f} nm")
print(f"Meniscus rim radius by integration: {rim:.3f} nm")
print(f"Largest sum-rule deviation, 9 cases: {worst:.1e} nm")
print(f"Relative pressure at lined-state stability limit, numerical: {x_fill:.3f}")
print(f"Square root of emptying value: {np.sqrt(x_empty):.3f}")
print("Neglected effects:")
print(f"Rough saturated vapour pressure: {vapour_pressure * 1e3:.1f} kPa")
print(f"Vapour term / deficit: {vapour_term / delta:.1e}")
print(f"Long-range strength C: {C:.3f} MPa nm3")
print(f"Equivalent Hamaker constant: {6 * np.pi * C * 1e-21:.2e} J")
print(f"Flat-law tail, layer in pore: {R_tail - core_tail:.3f} nm")
print(f"Flat-law tail, core radius: {core_tail:.3f} nm")
print(f"Flat-law tail, extra delta: {extra:.3f} nm")
print(f"Flat-law tail, pore radius: {R_tail:.3f} nm")
print(f"Cylinder tail, layer in pore: {R_round - core_round:.3f} nm")
print(f"Cylinder tail, core radius: {core_round:.3f} nm")
print(f"Cylinder tail, pore radius: {R_round:.3f} nm")
print(f"Molecular size (V/N_A)^(1/3): {molecule:.3f} nm")
print(f"Core diameter / molecular size: {2 * r_K / molecule:.1f}")
print(f"Assumed Tolman length: {tolman:.3f} nm")
print(f"Spherical Laplace radius shift (about twice the pore's), tension lowered: {curved[0] - r_K:+.3f} nm")
print(f"Spherical Laplace radius shift (about twice the pore's), tension raised: {curved[1] - r_K:+.3f} nm")
print(f"Rough heat of vaporization: {heat_vaporization / 1e3:.0f} kJ/mol")
print(f"Kelvin radius shift, film 1 K warmer: {r_K_warm - r_K:+.3f} nm")
print(f"Rough film modulus: {film_modulus / 1e3:.1f} GPa")
print(f"Elastic strain scale: {100 * delta / film_modulus:.2f} %")
print(f"Bulk cavitation barrier: {barrier:.0f} kT")
print("PASS")
```

It prints:

```
Temperature: 298 K
Surface tension: 28.0 mN/m
Liquid molar volume: 107 cm3/mol
Relative pressure at emptying: 0.20
Adsorbed layer thickness: 0.40 nm
Extra binding in layer: 5.0 kJ/mol
Extra binding per volume: 46.7 MPa
R_gas T / V: 23.16 MPa
ln(p0/p): 1.6094
Pressure deficit of liquid: 37.27 MPa
Kelvin radius: 1.503 nm
Pore radius, Kelvin + layer: 1.903 nm
Pore diameter: 3.81 nm
Diameter if layer is forgotten: 3.01 nm
Radius error if forgotten: -21.0 %
Core share of pore volume: 62.4 %
Surface/volume, true: 1.051 1/nm
Surface/volume, layer forgotten: 1.331 1/nm
Pore radius by energy minimisation: 1.903 nm
Same, bare wall: 1.503 nm
Meniscus rim radius by integration: 1.503 nm
Largest sum-rule deviation, 9 cases: 1.4e-04 nm
Relative pressure at lined-state stability limit, numerical: 0.446
Square root of emptying value: 0.447
Neglected effects:
Rough saturated vapour pressure: 3.8 kPa
Vapour term / deficit: 8.2e-05
Long-range strength C: 2.385 MPa nm3
Equivalent Hamaker constant: 4.50e-20 J
Flat-law tail, layer in pore: 0.485 nm
Flat-law tail, core radius: 1.715 nm
Flat-law tail, extra delta: 0.212 nm
Flat-law tail, pore radius: 2.200 nm
Cylinder tail, layer in pore: 0.512 nm
Cylinder tail, core radius: 1.762 nm
Cylinder tail, pore radius: 2.274 nm
Molecular size (V/N_A)^(1/3): 0.562 nm
Core diameter / molecular size: 5.3
Assumed Tolman length: 0.056 nm
Spherical Laplace radius shift (about twice the pore's), tension lowered: -0.122 nm
Spherical Laplace radius shift (about twice the pore's), tension raised: +0.105 nm
Rough heat of vaporization: 38 kJ/mol
Kelvin radius shift, film 1 K warmer: -0.051 nm
Rough film modulus: 5.0 GPa
Elastic strain scale: 0.75 %
Bulk cavitation barrier: 64 kT
PASS
```
